# Hot electrons in a cold silver resistor: limits and scaling of the $T_e^5$ law

A steady field heats the electrons of a metal to $T_e$, while the phonons stay at $T$. The goal is the power density $p$ passed from electrons to phonons, and from it $T_e$ as a function of field. At each **Predict**, pause before reading on.

## 1. Premises and the Kogan formula

The model has a parabolic band of mass $m$ with two spin states, Fermi functions $f$ at temperature $T_e$, and longitudinal phonons with $\omega_q=uq$. Electron states are plane waves, and Umklapp processes are left out. With volume $V$, mass density $\rho$ and a constant effective (screened) deformation potential $D$,

$$|M_q|^2=\frac{D^2\hbar q}{2\rho uV}.$$

Let $N(T)=1/(e^{\hbar\omega_q/kT}-1)$. Emission carries a factor $N(T)+1$, absorption a factor $N(T)$.

**Predict:** what remains of the phonon factors when absorption is subtracted from emission?

For states separated by $\hbar\omega_q$,

$$f(E+\hbar\omega_q)\,[1-f(E)]=[f(E)-f(E+\hbar\omega_q)]\,N(T_e).$$

The reverse process has $N(T_e)+1$ in place of $N(T_e)$. The difference is $N(T_e)[N(T)+1]-N(T)[N(T_e)+1]=N(T_e)-N(T)$. Fermi's golden rule then gives

$$p=\sum_q\hbar\omega_q\,\frac{2}{\hbar}|M_q|^2\,[-\mathrm{Im}\,\chi(q,\omega_q;T_e)]\,[N(T_e)-N(T)],$$

where $\chi$ is the retarded density response per volume,

$$\chi=\frac2V\sum_{\mathbf k}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\hbar\omega+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}+i0}.$$

## 2. The degenerate limit

Energy conservation fixes the angle between $\mathbf k$ and $\mathbf q$. The angular integral leaves

$$-\mathrm{Im}\,\chi=\frac{m^2}{2\pi\hbar^4q}\int_{E_-}^{\infty}[f(E)-f(E+\hbar\omega)]\,dE,\qquad E_-=\frac{m}{2}\left(u-\frac{\hbar q}{2m}\right)^2 .$$

Set $a=(\mu-E_-)/kT_e$ and $w=\hbar\omega/kT_e$, with $\mu$ the chemical potential. The integral is $kT_e\ln[(1+e^a)/(1+e^{a-w})]$. For $a-w\gg1$,

$$-\mathrm{Im}\,\chi=\frac{m^2\omega}{2\pi\hbar^3q}\left[1-e^{-a}\,\frac{e^w-1}{w}+\dots\right].$$

**Predict:** how does the leading term depend on electron density?

It does not: the Fermi wave number $k_F$ has dropped out. The correction is exponentially small in $a-w$.

## 3. What dimensions can and cannot fix

The coupling enters as $D^2/\rho$. With $k_F$ absent, try $p\propto(D^2/\rho)\,m^a\hbar^bu^c(kT_e)^d$ for $T=0$, where $a$ is now an exponent. Matching mass, length and time gives

$$b=-7,\qquad c=2a-8,\qquad d=7-a.$$

**Predict:** which extra fact selects the fifth power?

The response is proportional to $m^2$, so $a=2$, $d=5$ and $c=-4$. Dimensions alone leave $a$ free, because $mu^2/kT_e$ is dimensionless.

For the coefficient, insert the degenerate response and replace the sum by an integral:

$$p=A\int_0^{q_c}q^4\,[N(T_e)-N(T)]\,dq,\qquad A=\frac{D^2m^2u}{4\pi^3\rho\hbar^2}.$$

The cutoff $q_c$ is the smaller of $2k_F$ and the Debye wave number $q_D$. Define $\theta=\hbar uq_c/k$. If $2k_F$ is the smaller, $\theta$ is the Bloch–Grüneisen temperature $2\hbar uk_F/k$.

For $T,T_e\ll\theta$ the upper limit may go to infinity. Since $\int_0^\infty x^4/(e^x-1)\,dx=24\,\zeta(5)$,

$$p=\Sigma\,(T_e^5-T^5),\qquad \Sigma=\frac{6\,\zeta(5)\,D^2m^2k^5}{\pi^3\rho\,\hbar^7u^4}.$$

**Predict:** at fixed longitudinal modulus $C_L=\rho u^2$, does a denser crystal cool its electrons less?

No. Substituting $u^4=C_L^2/\rho^2$ gives $\Sigma\propto\rho/C_L^2$, so $\Sigma$ rises with density.

## 4. Low and high temperature

Write $p=Aq_c^5\,[J(T_e/\theta)-J(T/\theta)]$ with

$$J(t)=\int_0^1\frac{x^4\,dx}{e^{x/t}-1}.$$

**Small $t$.** Removing the tail beyond $x=1$ gives

$$J=24\,\zeta(5)\,t^5-t\,e^{-1/t}\,(1+4t+12t^2+24t^3+24t^4)+O(e^{-2/t}).$$

**Large $t$.** Expanding the Bose function gives

$$J=\frac t4-\frac1{10}+\frac1{72\,t}+\dots$$

**Predict:** what happens to the constant $-1/10$ in the power?

It cancels between the two temperatures. For $\theta\ll T,T_e$, with the electrons still degenerate,

$$p=\frac{Aq_c^5}{4\theta}\,(T_e-T)\left[1-\frac{\theta^2}{18\,T_eT}+\dots\right].$$

To locate the crossover, use the thermal conductance $\partial p/\partial T_e\propto J'(T_e/\theta)$, which is free of that constant. Its limits are $5!\,\zeta(5)\,t^4$ and $1/4$. They meet at

$$t_\times=[4\cdot5!\,\zeta(5)]^{-1/4}=0.212.$$

## 5. Weak and strong heating

Let impurities set a mean free path $l$ independent of $T_e$. For electron density $n$ the conductivity is $\sigma=ne^2l/(\hbar k_F)$. In the steady state, with no heat leaving through the contacts, $\sigma E^2=\Sigma(T_e^5-T^5)$. Hence

$$\frac{T_e}{T}=(1+s)^{1/5},\qquad s=\frac{E^2}{E_*^2},\qquad E_*=\sqrt{\frac{\Sigma T^5}{\sigma}}.$$

**Predict:** what power of $E$ governs each end?

| Regime | $T_e/T$ with leading correction | Field scaling |
|---|---|---|
| $s\ll1$ | $1+s/5-2s^2/25$ | $T_e-T\propto E^2$ |
| $s\gg1$ | $s^{1/5}[1+1/(5s)]$ | $T_e\propto E^{2/5}$ |

At the crossover $s=1$, $T_e=2^{1/5}T$. The crossover field scales as $E_*\propto T^{5/2}$.

Plane waves set another limit. The thermal wave number $kT/\hbar u$ times $l$ must be large, so $T\gg T_l=\hbar u/(kl)$.

## 6. Numbers for a silver resistor

Averaging the longitudinal stiffness over directions, with $\langle n_x^4\rangle=1/5$ and $\langle n_x^2n_y^2\rangle=1/15$ for a unit vector $\mathbf n$, gives

$$C_L=\frac{3C_{11}+2C_{12}+4C_{44}}5 .$$

The compiled room-temperature constants listed by Blaschke are $C_{11}=123.99$ GPa, $C_{12}=93.67$ GPa and $C_{44}=46.12$ GPa. They yield $C_L=149$ GPa, which the model also uses below 1 K.

The other model parameters are:

- assumed electron density $n=6 \times 10^{22}$ cm$^{-3}$, with one electron per atom assumed;
- atomic mass 107.87 amu, so $\rho=10.7$ g/cm$^3$;
- assumed $D=4$ eV and $l=10$ µm;
- $m$ assumed equal to the free-electron mass.

**Predict:** which cutoff comes first, $q_D$ or $2k_F$?

One longitudinal mode per atom gives $q_D=(6\pi^2n)^{1/3}=2^{1/3}k_F$, which is below $2k_F$. The model therefore has

- $u=3720$ m/s;
- $\theta=434$ K, with the conductance crossover at 91.8 K;
- $\Sigma=1.15 \times 10^{8}$ W m$^{-3}$ K$^{-5}$.

At a phonon temperature of 0.1 K, $E_*=0.309$ mV/m. Three fields span the heating crossover:

| $E$ (mV/m) | $s$ | $T_e$ (K) | Limiting expression from Section 5 for $T_e$ (K) |
|---|---|---|---|
| 0.1 | 0.105 | 0.1020 | 0.1020 (weak) |
| 0.3 | 0.945 | 0.1142 | between the limits |
| 5 | 262 | 0.3049 | 0.3049 (strong) |

**Predict:** do these temperatures stay inside the window of the fifth-power law?

The lower edge is $T_l=0.00284$ K, and $T/T_l=35.2$. At the strongest field $\theta/T_e=1420$, so the cutoff correction is exponentially small. The drift velocity $\sigma E/(ne)$ is then 1.69 × 10⁻⁶ of $u$, which supports using Fermi functions centred at zero drift. Within this model, the resistor moves from weak to strong heating entirely inside the $T_e^5-T^5$ regime.